# The g Tensor of a Trapped Spin in One p Orbital: a numerical check

```python
"""
Result under test: g tensor of an unpaired spin in one p orbital (p_z).
  g_parallel = g_e                      (first order in zeta)
  g_perp     = g_e - 2 zeta / Delta     (one electron, p_z lowest)
  g_perp     = g_e + 2 zeta / Delta     (one hole, p_z highest)
zeta  : one-electron spin-orbit constant in zeta L.s, positive (eV)
Delta : distance in energy between p_z and the pair p_x, p_y (eV)
g_e   : free-electron g factor, taken positive
Spin Hamiltonian: mu_B B.g.S ; L and S in units of hbar.
The g values are checked against Zeeman splittings from diagonalization.
"""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import trapezoid, cumulative_trapezoid, quad
from pyscf import gto, scf

ge = abs(sc.value("electron g factor"))
muB = sc.value("Bohr magneton in eV/T")
kB = sc.value("Boltzmann constant in eV/K")
h_eV = sc.h / sc.e
hartree = sc.value("Hartree energy in eV")
alpha = sc.fine_structure
a0 = sc.value("Bohr radius")

# ---- orbital angular momentum from its differential definition ----
X = sp.symbols("x y z", real=True)
radial = sp.exp(-(X[0]**2 + X[1]**2 + X[2]**2))
L = np.zeros((3, 3, 3), complex)
for k in range(3):
    i, j = (k + 1) % 3, (k + 2) % 3
    for b in range(3):
        phi = X[b] * radial
        image = -sp.I * (X[i] * sp.diff(phi, X[j]) - X[j] * sp.diff(phi, X[i]))
        poly = sp.expand(sp.simplify(image / radial))
        for a in range(3):
            L[k, a, b] = complex(poly.coeff(X[a]))
assert np.allclose(L[0] @ L[1] - L[1] @ L[0], 1j * L[2])
assert np.allclose(L[2][:, 2], 0)              # L_z p_z = 0
assert np.allclose(np.abs(L[0][:, 2]), [0, 1, 0])   # L_x p_z -> p_y
assert np.allclose(np.abs(L[1][:, 2]), [1, 0, 0])   # L_y p_z -> p_x

S = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def one_particle(orbital_h, zeta, Lmat=L):
    """Zero-field Hamiltonian and magnetic operators L + g_e S."""
    n = len(orbital_h)
    h0 = np.kron(orbital_h, np.eye(2)).astype(complex)
    h0 += zeta * sum(np.kron(Lmat[k], S[k]) for k in range(3))
    mag = [np.kron(Lmat[k], np.eye(2)) + ge * np.kron(np.eye(n), S[k])
           for k in range(3)]
    return h0, mag


def g_split(h0, mag, direction, B=0.34):
    """g from the splitting of the lowest doublet in a field B (T)."""
    u = np.array(direction, float)
    u /= np.linalg.norm(u)
    e = np.linalg.eigvalsh(h0 + muB * B * sum(u[k] * mag[k] for k in range(3)))
    return (e[1] - e[0]) / (muB * B)


# ---- five electrons in six spin orbitals, built in Fock space ----
lower = np.array([[0, 1], [0, 0]])
annihilate = []
for m in range(6):
    op = np.eye(1)
    for q in range(6):
        op = np.kron(op, np.diag([1, -1]) if q < m else
                     lower if q == m else np.eye(2))
    annihilate.append(op)
number = np.diag(sum(c.T @ c for c in annihilate))
five = np.where(np.isclose(number, 5))[0]


def five_electron(one_body):
    full = sum(one_body[p, q] * annihilate[p].T @ annihilate[q]
               for p in range(6) for q in range(6))
    return full[np.ix_(five, five)]


def hole_by_fock(eps, zeta):
    h0, mag = one_particle(np.diag(eps), zeta)
    return five_electron(h0), [five_electron(m) for m in mag]


def g_exact(zeta, Delta):
    """Closed form for the axial doublet; a hole has zeta -> -zeta."""
    theta = 0.5 * np.arctan2(np.sqrt(2) * zeta, Delta - zeta / 2)
    par = ge * np.cos(2 * theta) + 2 * np.sin(theta)**2
    perp = ge * np.cos(theta)**2 - np.sqrt(2) * np.sin(2 * theta)
    return par, perp, np.sin(theta)**2


# ---- model parameters: rough values for a nitrogen hole in AlN ----
zeta, Delta = 0.010, 1.0
x = zeta / Delta
axis_z, axis_x, axis_y = (0, 0, 1), (1, 0, 0), (0, 1, 0)

electron = one_particle(np.diag([Delta, Delta, 0]), zeta)
hole = hole_by_fock([-Delta, -Delta, 0], zeta)
results = {}
for name, system, sign in (("electron", electron, 1), ("hole", hole, -1)):
    par, perp = g_split(*system, axis_z), g_split(*system, axis_x)
    par_c, perp_c, admix = g_exact(sign * zeta, Delta)
    assert abs(par - par_c) < 1e-8 and abs(perp - perp_c) < 1e-8
    # leading result plus the next order, remainder of third order in x
    assert abs(par - (ge - (ge - 1) * x**2)) < 5 * x**3
    assert abs(perp - (ge - sign * 2 * x - (1 + ge / 2) * x**2)) < 5 * x**3
    beta = np.radians(35)
    tilted = g_split(*system, (np.sin(beta), 0, np.cos(beta)))
    assert abs(tilted - np.hypot(par * np.cos(beta), perp * np.sin(beta))) < 1e-8
    results[name] = (par, perp, admix)

# a hole is one particle with reversed levels and reversed spin-orbit sign
reversed_particle = one_particle(np.diag([Delta, Delta, 0]), -zeta)
for u in (axis_z, axis_x, (1, 2, 3)):
    assert abs(g_split(*hole, u) - g_split(*reversed_particle, u)) < 1e-8

# zero field: doublet stays degenerate and moves by -zeta^2/(2 Delta)
e_zero = np.linalg.eigvalsh(electron[0])
assert abs(e_zero[1] - e_zero[0]) < 1e-13
assert abs(e_zero[0] / (-zeta**2 / (2 * Delta)) - 1) < 2 * x

# general second-order tensor in a rotated field of three unequal levels
small = 1e-4
rng = np.random.default_rng(3)
R, _ = np.linalg.qr(rng.normal(size=(3, 3)))
V = R @ np.diag([0.9, 1.1, 0.0]) @ R.T
ev, U = np.linalg.eigh(V)
g_sum = ge * np.eye(3)
for n in (1, 2):
    v = np.array([U[:, 0] @ L[k] @ U[:, n] for k in range(3)])
    g_sum -= 2 * small * np.real(np.outer(v, v.conj())) / (ev[n] - ev[0])
for _ in range(5):
    u = rng.normal(size=3)
    u /= np.linalg.norm(u)
    assert abs(g_split(*one_particle(V, small), u)
               - np.linalg.norm(g_sum @ u)) < 1e-7

# unequal side orbitals for the hole: x axis senses p_y, y axis senses p_x
eps_x, eps_y = -0.9, -1.1
rh = hole_by_fock([eps_x, eps_y, 0], small)
assert abs(g_split(*rh, axis_x) - (ge - 2 * small / eps_y)) < 1e-7
assert abs(g_split(*rh, axis_y) - (ge - 2 * small / eps_x)) < 1e-7
assert abs(g_split(*rh, axis_z) - ge) < 1e-7
rh = hole_by_fock([eps_x, eps_y, 0], zeta)
g_rh = [g_split(*rh, u) for u in (axis_x, axis_y)]

# s admixture: perpendicular shift scales with the p share of the orbital
p_share = 0.9
L4 = np.zeros((3, 4, 4), complex)
L4[:, 1:, 1:] = L
other = np.array([np.sqrt(p_share), 0, 0, -np.sqrt(1 - p_share)])
h_hybrid = np.diag([0, Delta, Delta, 0]) + 5.0 * np.outer(other, other)
hyb = one_particle(h_hybrid, -small, L4)
assert abs(g_split(*hyb, axis_x) - ge - p_share * 2 * small / Delta) < 1e-7
assert abs(g_split(*hyb, axis_z) - ge) < 1e-7
g_hyb = g_split(*one_particle(h_hybrid, -zeta, L4), axis_x)

# ---- free nitrogen atom: size of zeta, <r^-3> and kinetic energy ----
atom = gto.M(atom="N 0 0 0", basis="cc-pvtz", spin=3, verbose=0)
mf = scf.ROHF(atom)
mf.chkfile = None
mf.kernel()
assert mf.converged
r = np.geomspace(1e-5, 40, 6000)
lr = np.log(r)
points = np.column_stack([0 * r, 0 * r, r])
orb = atom.eval_gto("GTOval_sph", points) @ mf.mo_coeff
Rp2 = 4 * np.pi / 3 * np.sum(orb[:, mf.mo_occ == 1]**2, axis=1)
Rs2 = 4 * np.pi * np.sum(orb[:, mf.mo_occ == 2]**2, axis=1)
assert abs(trapezoid(Rp2 * r**3, lr) - 1) < 1e-4
# charge enclosed by radius r, seen by one 2p electron among the other six
Z_in = 7 - cumulative_trapezoid((2 * Rs2 + 2 * Rp2) * r**3, lr, initial=0)
assert abs(Z_in[-1] - 1) < 1e-3
r_minus3 = trapezoid(Rp2, lr)
zeta_atom = 0.5 * alpha**2 * trapezoid(Rp2 * Z_in, lr) * hartree
assert 0.67 < zeta_atom / zeta < 1.5
C = mf.mo_coeff[:, mf.mo_occ == 1]
T_2p = np.trace(C.T @ atom.intor("int1e_kin") @ C) / 3
dg_mass = -ge * alpha**2 * T_2p

# ---- sizes of what the model leaves out ----
g_par, g_perp, admix = results["hole"]
fields = {f: [1e3 * h_eV * f * 1e9 / (g * muB) for g in (g_par, g_perp)]
          for f in (9.5, 95.0)}
# dipolar hyperfine coupling of 14N along the p axis; rough nuclear g factor
gN = 0.404
angular = quad(lambda c: 1.5 * c**2 * (3 * c**2 - 1), -1, 1)[0]
assert abs(angular - 4 / 5) < 1e-10
muN = sc.value("nuclear magneton")
A_par = (sc.mu_0 / (4 * np.pi) * ge * muB * sc.e * gN * muN
         * r_minus3 / a0**3 * angular / sc.h)
A_mT = 1e3 * A_par * h_eV / (ge * muB)
# hopping among four nitrogen neighbours in tetrahedral directions
dirs = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
g_avg = np.mean([g_perp * np.eye(3) + (g_par - g_perp) * np.outer(d, d)
                 for d in dirs], axis=0)
assert np.allclose(g_avg, (g_par + 2 * g_perp) / 3 * np.eye(3))
barrier, attempt = 0.3, 1e13
B_x = fields[9.5][0] * 1e-3
spread = 2 * np.pi * (g_perp - g_par) * muB * B_x / h_eV
F_MVcm, arm_nm = 5.0, 0.1
stark = F_MVcm * 0.1 * arm_nm

print(f"free-electron g factor g_e                 {ge:.6f}")
print(f"input spin-orbit constant zeta             {1e3*zeta:.1f} meV")
print(f"input level splitting Delta                {Delta:.2f} eV")
print(f"ratio zeta/Delta                           {x:.4f}")
print(f"leading perpendicular shift 2 zeta/Delta   {2*x:.5f}")
print(f"hole: leading-order g_perp                 {ge+2*x:.6f}")
print(f"hole: diagonalized g_parallel              {g_par:.6f}")
print(f"hole: diagonalized g_perp                  {g_perp:.6f}")
print(f"hole: g_parallel - g_e                     {g_par-ge:.3e}")
print(f"hole: g_perp - g_e                         {g_perp-ge:.6f}")
print(f"hole: next-order part of g_perp            {g_perp-ge-2*x:.3e}")
print(f"hole: weight of side orbitals in doublet   {admix:.3e}")
print(f"electron: diagonalized g_parallel          {results['electron'][0]:.6f}")
print(f"electron: diagonalized g_perp              {results['electron'][1]:.6f}")
print(f"electron: zero-field doublet shift         {1e3*e_zero[0]:.5f} meV")
for f, (b_par, b_perp) in fields.items():
    print(f"{f:.1f} GHz: field for B along axis          {b_par:.2f} mT")
    print(f"{f:.1f} GHz: field for B across axis         {b_perp:.2f} mT")
    print(f"{f:.1f} GHz: separation of the two           {b_par-b_perp:.2f} mT")
print(f"free N atom ROHF/cc-pVTZ: zeta estimate    {1e3*zeta_atom:.2f} meV")
print(f"free N atom: 2p mean of r^-3               {r_minus3:.3f} a0^-3")
print(f"free N atom: 2p kinetic energy             {T_2p*hartree:.1f} eV")
print(f"relativistic mass correction to g          {dg_mass:.2e}")
print(f"side orbitals below p_z: p_x, p_y          {-eps_x:.2f}, {-eps_y:.2f} eV")
print(f"unequal side orbitals: g_xx                {g_rh[0]:.6f}")
print(f"unequal side orbitals: g_yy                {g_rh[1]:.6f}")
print(f"s admixture: assumed p share               {p_share:.2f}")
print(f"s admixture: g_perp                        {g_hyb:.6f}")
print(f"14N nuclear g factor (rough input)         {gN:.3f}")
print(f"14N dipolar coupling along axis            {A_par/1e6:.1f} MHz")
print(f"14N dipolar line spacing along axis        {A_mT:.2f} mT")
print(f"electric field (input)                     {F_MVcm:.1f} MV/cm")
print(f"length for field energy (input)            {arm_nm:.2f} nm")
print(f"field energy over that length              {stark:.3f} eV")
print(f"field energy relative to Delta             {stark/Delta:.3f}")
print(f"hop barrier (rough input)                  {barrier:.2f} eV")
print(f"hop attempt rate (rough input)             {attempt:.1e} 1/s")
print(f"angular frequency spread at 9.5 GHz        {spread:.2e} rad/s")
for T in (100, 300, 358):
    print(f"hop rate at {T} K                         "
          f"{attempt*np.exp(-barrier/(kB*T)):.2e} 1/s")
print(f"g averaged over four neighbours            {g_avg[0,0]:.6f}")
print(f"Boltzmann factor of side orbitals, 358 K   {np.exp(-Delta/(kB*358)):.1e}")
print("all assertions hold")
```

Printed output:

```
free-electron g factor g_e                 2.002319
input spin-orbit constant zeta             10.0 meV
input level splitting Delta                1.00 eV
ratio zeta/Delta                           0.0100
leading perpendicular shift 2 zeta/Delta   0.02000
hole: leading-order g_perp                 2.022319
hole: diagonalized g_parallel              2.002220
hole: diagonalized g_perp                  2.022119
hole: g_parallel - g_e                     -9.922e-05
hole: g_perp - g_e                         0.019799
hole: next-order part of g_perp            -2.006e-04
hole: weight of side orbitals in doublet   4.950e-05
electron: diagonalized g_parallel          2.002218
electron: diagonalized g_perp              1.982120
electron: zero-field doublet shift         -0.05025 meV
9.5 GHz: field for B along axis          339.00 mT
9.5 GHz: field for B across axis         335.66 mT
9.5 GHz: separation of the two           3.34 mT
95.0 GHz: field for B along axis          3390.00 mT
95.0 GHz: field for B across axis         3356.65 mT
95.0 GHz: separation of the two           33.36 mT
free N atom ROHF/cc-pVTZ: zeta estimate    11.59 meV
free N atom: 2p mean of r^-3               3.037 a0^-3
free N atom: 2p kinetic energy             51.0 eV
relativistic mass correction to g          -2.00e-04
side orbitals below p_z: p_x, p_y          0.90, 1.10 eV
unequal side orbitals: g_xx                2.020276
unequal side orbitals: g_yy                2.024357
s admixture: assumed p share               0.90
s admixture: g_perp                        2.020139
14N nuclear g factor (rough input)         0.404
14N dipolar coupling along axis            93.7 MHz
14N dipolar line spacing along axis        3.35 mT
electric field (input)                     5.0 MV/cm
length for field energy (input)            0.10 nm
field energy over that length              0.050 eV
field energy relative to Delta             0.050
hop barrier (rough input)                  0.30 eV
hop attempt rate (rough input)             1.0e+13 1/s
angular frequency spread at 9.5 GHz        5.93e+08 rad/s
hop rate at 100 K                         7.60e-03 1/s
hop rate at 300 K                         9.12e+07 1/s
hop rate at 358 K                         5.98e+08 1/s
g averaged over four neighbours            2.015486
Boltzmann factor of side orbitals, 358 K   8.4e-15
all assertions hold
```
